# Heavy-hole overlap and contact scattering in spherical Luttinger bands: verification in Python

```python
# Result under test: for spherical Luttinger (J=3/2) holes the heavy-hole
# overlap, summed over the two final heavy spinors, is (1+3cos^2 theta)/4, and
# for a spin-independent contact potential it halves both the total and the
# momentum-relaxation intraband rate relative to a carrier with unit overlap.
# Symbols: gamma1, gamma2, gamma3 Luttinger parameters; gamma their spherical
# mean; A = hbar^2/(2m) in eV nm^2; n density and V0 strength of scatterers;
# theta angle between initial and final wave vector; E hole energy (positive).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import gamma as gamma_function

rng = np.random.default_rng(7)
hbar_eVs = sc.hbar / sc.e
A0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18        # eV nm^2
kB = sc.k / sc.e                                    # eV/K

# ---------------- chosen inputs (rough regime of cubic SiC) ----------------
gamma1, gamma2, gamma3 = 2.8, 0.5, 0.9
split = 0.010            # spin-orbit splitting, eV
T = 300.0                # K
T_hot = 450.0            # K
n_def = 1.0              # nm^-3, equal to 1e21 cm^-3
V0 = 0.05                # eV nm^3
R_def = 0.3              # nm, range used only to size finite-range effects
p_hole = 1e-4            # nm^-3, equal to 1e17 cm^-3
Xi, rho, v_sound = 5.0, 3200.0, 1.1e4               # eV, kg/m^3, m/s
E_LO, eps_inf, eps_static = 0.12, 6.5, 9.7          # eV, relative units

gamma = (2 * gamma2 + 3 * gamma3) / 5
inv_h, inv_l = gamma1 - 2 * gamma, gamma1 + 2 * gamma
m_h, m_l = 1 / inv_h, 1 / inv_l
A_h, A_l = A0 * inv_h, A0 * inv_l

# ---------------- four-band model and its spinors ----------------
mj = np.array([1.5, 0.5, -0.5, -1.5])
Jz = np.diag(mj).astype(complex)
Jplus = np.diag(np.sqrt(3.75 - mj[1:] * (mj[1:] + 1)), 1).astype(complex)
Jx = (Jplus + Jplus.conj().T) / 2
Jy = (Jplus - Jplus.conj().T) / 2j
J = np.array([Jx, Jy, Jz])


def four_band(k):
    """Hole Hamiltonian in units of hbar^2/(2 m0), for an array of k."""
    kJ = np.einsum('ni,iab->nab', k, J)
    k2 = np.sum(k**2, axis=1)
    return ((gamma1 + 2.5 * gamma) * k2[:, None, None] * np.eye(4)
            - 2 * gamma * kJ @ kJ)


def random_direction():
    x = rng.normal(size=3)
    return x / np.linalg.norm(x)


def heavy_spinor(direction):
    """Random superposition within the heavy doublet at one direction."""
    vec = np.linalg.eigh(four_band(direction[None, :]))[1][0]
    c = rng.normal(size=2) + 1j * rng.normal(size=2)
    return vec[:, :2] @ (c / np.linalg.norm(c))


def summed_overlaps(chi, final_vectors):
    """Squared overlaps of chi summed over the heavy and the light doublet."""
    prob = np.abs(np.einsum('nab,a->nb', final_vectors.conj(), chi))**2
    return prob[:, :2].sum(axis=1), prob[:, 2:].sum(axis=1)


energies = np.linalg.eigvalsh(four_band(random_direction()[None, :]))[0]
assert np.allclose(energies, [inv_h, inv_h, inv_l, inv_l], atol=1e-11)
for _ in range(40):
    start, end = random_direction(), random_direction()
    vectors = np.linalg.eigh(four_band(end[None, :]))[1]
    heavy, light = summed_overlaps(heavy_spinor(start), vectors)
    c = start @ end
    assert abs(heavy[0] - (1 + 3 * c**2) / 4) < 1e-11
    assert abs(light[0] - 0.75 * (1 - c**2)) < 1e-11

# Angular averages with diagonalized spinors
u_nodes, u_weights = np.polynomial.legendre.leggauss(16)
phi = (np.arange(32) + 0.5) * 2 * np.pi / 32
U, PHI = np.meshgrid(u_nodes, phi, indexing='ij')
S = np.sqrt(1 - U**2)
dirs = np.stack([S * np.cos(PHI), S * np.sin(PHI), U], axis=-1).reshape(-1, 3)
solid = np.repeat(u_weights, 32) * 2 * np.pi / 32
start = random_direction()
overlap_h, overlap_l = summed_overlaps(
    heavy_spinor(start), np.linalg.eigh(four_band(dirs))[1])
mean_total = np.sum(solid * overlap_h) / (4 * np.pi)
mean_momentum = np.sum(solid * overlap_h * (1 - dirs @ start)) / (4 * np.pi)
mean_light = np.sum(solid * overlap_l) / (4 * np.pi)
assert abs(mean_total - 0.5) < 1e-10
assert abs(mean_momentum - 0.5) < 1e-10
assert abs(mean_light - 0.5) < 1e-10

# Golden rule as an explicit sum over plane waves in a box (unit k spacing).
# A Gaussian energy window stands for the delta function; its width changes
# the mean of sqrt(E) by about 0.2 percent, hence the tolerance.
axis = np.arange(-23, 24)
grid = np.array(np.meshgrid(axis, axis, axis, indexing='ij'), dtype=float)
grid = grid.reshape(3, -1).T
E_box = inv_h * 18.0**2
sigma = 0.12 * E_box
levels, vectors = np.linalg.eigh(four_band(grid))
box_h, box_l = summed_overlaps(heavy_spinor(start), vectors)
cosine = grid @ start / np.maximum(np.linalg.norm(grid, axis=1), 1e-9)


def window(e):
    return np.exp(-(e - E_box)**2 / (2 * sigma**2)) / (sigma * np.sqrt(2*np.pi))


dos_box_h = 2 * np.pi * np.sqrt(E_box) / inv_h**1.5
dos_box_l = 2 * np.pi * np.sqrt(E_box) / inv_l**1.5
box_total = np.sum(box_h * window(levels[:, 0])) / dos_box_h
box_momentum = np.sum(box_h * (1 - cosine) * window(levels[:, 0])) / dos_box_h
box_light = np.sum(box_l * window(levels[:, 2])) / dos_box_l
box_light_in = np.sum(box_l * cosine * window(levels[:, 2])) / dos_box_l
for value in (box_total, box_momentum, box_light):
    assert abs(value - 0.5) < 5e-3
assert abs(box_light_in) < 1e-8

# Random positions: mean squared structure sum equals the number of scatterers.
# Sampling error is about 1.6 percent.
positions = rng.random((4000, 50, 3))
structure = np.exp(2j * np.pi * positions @ np.array([1, 2, -1])).sum(axis=1)
structure_ratio = np.mean(np.abs(structure)**2) / 50
assert abs(structure_ratio - 1) < 0.08


# ---------------- rates and mobility of the example ----------------
def dos(E, A):
    """Density of states per spin, 1/(eV nm^3)."""
    return np.sqrt(E) / (4 * np.pi**2 * A**1.5)


def contact_rate(E, factor):
    return 2 * np.pi / hbar_eVs * n_def * V0**2 * dos(E, A_h) * factor


def mobility(temp, factor):
    """Thermal average of the relaxation time by quadrature, cm^2/(V s)."""
    kT_ = kB * temp
    top = quad(lambda x: x**1.5 * np.exp(-x) / contact_rate(x * kT_, factor),
               0, 60)[0]
    bottom = quad(lambda x: x**1.5 * np.exp(-x), 0, 60)[0]
    return sc.e * top / bottom / (m_h * sc.m_e) * 1e4


kT = kB * T
E = 1.5 * kT
k_h = np.sqrt(E / A_h)
rate_unit = contact_rate(E, 1.0)
rate_total = contact_rate(E, mean_total)
rate_momentum = contact_rate(E, mean_momentum)
mu_half, mu_unit = mobility(T, mean_momentum), mobility(T, 1.0)
tau_kT = 1 / contact_rate(kT, 0.5)
mu_formula = (sc.e * tau_kT * gamma_function(2) / gamma_function(2.5)
              / (m_h * sc.m_e) * 1e4)
assert abs(mu_half / mu_formula - 1) < 1e-6

# ---------------- six-band shells: split-off band and warping ----------------
eps = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[a, b, c], eps[a, c, b] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * eps[i], pauli[i] / 2) for i in range(3))


def shell_matrices(g2, g3, delta, energy):
    """Density-of-states-weighted projector of each doublet at one energy."""
    outer = np.einsum('ni,nj->nij', dirs, dirs)
    orbital = 6 * g3 * outer + (gamma1 - 2 * g2) * np.eye(3)
    for i in range(3):
        orbital[:, i, i] += 6 * (g2 - g3) * dirs[:, i]**2
    kinetic = A0 * np.einsum('nij,ab->niajb', orbital,
                             np.eye(2)).reshape(-1, 6, 6)
    spin_orbit = delta / 3 * (np.eye(6) - 2 * LS)
    result = []
    for band in range(3):
        if band == 2 and energy <= delta:
            result.append(np.zeros((6, 6), dtype=complex))
            continue
        low, high = np.zeros(len(dirs)), np.full(len(dirs), 6.0)
        for _ in range(42):
            mid = (low + high) / 2
            e = np.linalg.eigvalsh(mid[:, None, None]**2 * kinetic
                                   + spin_orbit)[:, 2 * band]
            low, high = np.where(e < energy, mid, low), np.where(
                e < energy, high, mid)
        k = (low + high) / 2
        vec = np.linalg.eigh(k[:, None, None]**2 * kinetic + spin_orbit)[1]
        vec = vec[:, :, 2 * band:2 * band + 2]
        proj = vec @ vec.conj().transpose(0, 2, 1)
        slope = k * np.einsum('nab,nba->n', proj, kinetic).real
        weight = solid * k**2 / slope / (2 * np.pi)**3
        result.append(np.einsum('n,nab->ab', weight, proj))
    return result


def channels(shell):
    """Heavy-hole final-state density times mean overlap, for each doublet."""
    heavy = shell[0]
    return np.array([np.trace(heavy @ d).real for d in shell]
                    ) / np.trace(heavy).real


g_h, g_l = dos(E, A_h), dos(E, A_l)
wide = channels(shell_matrices(gamma, gamma, 100.0, E))
assert abs(wide[0] / (g_h / 2) - 1) < 1e-3
assert abs(wide[1] / (g_l / 2) - 1) < 5e-3
small = channels(shell_matrices(gamma, gamma, split, E))
assert abs(small[0] / (g_h / 2) - 1) < 1e-6
warp_wide = shell_matrices(gamma2, gamma3, 100.0, E)
warp_wide_dos = np.trace(warp_wide[0]).real / 2
warp_wide_factor = channels(warp_wide)[0] / warp_wide_dos
assert abs(warp_wide_factor - 0.5) < 2e-3
warp_small = shell_matrices(gamma2, gamma3, split, E)
warp_small_dos = np.trace(warp_small[0]).real / 2
warp_small_factor = channels(warp_small)[0] / warp_small_dos


# ---------------- other neglected effects ----------------
def shell_rate(strength, E_start, E_end, momentum=False):
    """Heavy intraband rate for a q-dependent squared coupling (eV^2 nm^3)."""
    u, w = np.polynomial.legendre.leggauss(200)
    k1, k2 = np.sqrt(E_start / A_h), np.sqrt(E_end / A_h)
    q = np.sqrt(k1**2 + k2**2 - 2 * k1 * k2 * u)
    kernel = strength(q) * (1 + 3 * u**2) / 4 * ((1 - u) if momentum else 1)
    return 2 * np.pi / hbar_eVs * dos(E_end, A_h) * np.sum(w * kernel) / 2


def finite_range(q):
    x = q * R_def
    return n_def * V0**2 * (3 * (np.sin(x) - x * np.cos(x)) / x**3)**2


def acoustic(q):
    q_si = q * 1e9
    thermal = 1 / np.tanh(sc.hbar * v_sound * q_si / (2 * sc.k * T))
    return Xi**2 * sc.hbar * q_si / (2 * rho * v_sound) * thermal * 1e27


coulomb = sc.e / sc.epsilon_0 * 1e9                 # e^2/eps0 in eV nm


def polar_rate(temp):
    number = 1 / np.expm1(E_LO / (kB * temp))
    C = E_LO / 2 * coulomb * (1 / eps_inf - 1 / eps_static) * number
    return shell_rate(lambda q: C / q**2, 1.5*kB*temp, 1.5*kB*temp + E_LO)


def ionized(q):
    screening = coulomb * p_hole / (eps_static * kT)
    return p_hole * (coulomb / eps_static / (q**2 + screening))**2


range_total = shell_rate(finite_range, E, E) / rate_unit
range_momentum = shell_rate(finite_range, E, E, True) / rate_unit
acoustic_ratio = shell_rate(acoustic, E, E) / rate_total
polar_ratio = polar_rate(T) / rate_total
polar_ratio_hot = polar_rate(T_hot) / contact_rate(1.5 * kB * T_hot, 0.5)
ionized_ratio = shell_rate(ionized, E, E, True) / rate_momentum

# Repulsive sphere of the same volume integral: scattering length beyond Born
U_def = V0 / (4 * np.pi * R_def**3 / 3)
kappa2 = U_def / A_h
wave = solve_ivp(lambda r, y: [y[1], kappa2 * y[0]], (0, R_def), [0, 1],
                 rtol=1e-10, atol=1e-12).y[:, -1]
length = R_def - wave[0] / wave[1]
length_born = V0 / (4 * np.pi * A_h)
x = np.sqrt(kappa2) * R_def
assert abs(length - R_def * (1 - np.tanh(x) / x)) < 1e-7

Nv = 2 * (kT / (4 * np.pi * A_h))**1.5
speed = 2 * A_h * k_h / hbar_eVs                     # nm/s
free_path = speed / rate_momentum                   # nm
field = kT / free_path * 10                          # V/nm to MV/cm

print(f"gamma1, gamma2, gamma3: {gamma1}, {gamma2}, {gamma3}")
print(f"spherical gamma: {gamma:.3f}")
print(f"heavy, light mass: {m_h:.4f}, {m_l:.4f} m0")
for degrees in (0, 60, 90, 180):
    t = np.radians(degrees)
    end = np.array([[np.sin(t), 0, np.cos(t)]])
    h, l = summed_overlaps(heavy_spinor(np.array([0., 0., 1.])),
                           np.linalg.eigh(four_band(end))[1])
    print(f"overlap at {degrees} deg, to heavy, to light: "
          f"{abs(h[0]):.4f}, {abs(l[0]):.4f}")
print(f"angular mean of overlap, total: {mean_total:.6f}")
print(f"angular mean of overlap, momentum: {mean_momentum:.6f}")
print(f"box sum / scalar, total: {box_total:.4f}")
print(f"box sum / scalar, momentum: {box_momentum:.4f}")
print(f"box sum to light / light density of states: {box_light:.4f}")
print(f"random-position structure sum / number: {structure_ratio:.3f}")
print(f"temperature, kT: {T:.0f} K, {kT*1e3:.2f} meV")
print(f"scatterer density: {n_def*1e21:.1e} cm^-3")
print(f"contact strength V0: {V0:.3f} eV nm^3")
print(f"hole energy 3kT/2: {E*1e3:.2f} meV")
print(f"heavy wave number: {k_h:.4f} nm^-1")
print(f"heavy, light DOS per spin: {g_h:.4f}, {g_l:.4f} eV^-1 nm^-3")
print(f"rate with unit overlap: {rate_unit:.4e} s^-1")
print(f"total intraband rate: {rate_total:.4e} s^-1")
print(f"momentum-relaxation rate: {rate_momentum:.4e} s^-1")
print(f"relaxation time at kT: {tau_kT*1e15:.2f} fs")
print(f"mobility, unit overlap: {mu_unit:.1f} cm^2/Vs")
print(f"mobility, true overlap: {mu_half:.1f} cm^2/Vs")
print(f"mobility, true overlap, {T_hot:.0f} K: "
      f"{mobility(T_hot, 0.5):.1f} cm^2/Vs")
print("NEGLECTED EFFECTS (ratios without unit)")
print(f"four-band heavy-to-light / intraband rate: {g_l/g_h:.4f}")
print(f"spin-orbit splitting: {split*1e3:.1f} meV")
print(f"six-band, to 2nd doublet / intraband: {small[1]/small[0]:.4f}")
print(f"six-band, to 3rd doublet / intraband: {small[2]/small[0]:.4f}")
print(f"heavy mass along [100], [111], wide splitting: "
      f"{1/(gamma1-2*gamma2):.3f}, {1/(gamma1-2*gamma3):.3f} m0")
print(f"warped, wide splitting: mean overlap {warp_wide_factor:.4f}")
print(f"warped, wide splitting: DOS / spherical {warp_wide_dos/g_h:.4f}")
print(f"warped, 10 meV splitting: mean overlap {warp_small_factor:.4f}")
print(f"warped, 10 meV splitting: DOS / spherical {warp_small_dos/g_h:.4f}")
print(f"range {R_def} nm: total, momentum factor: "
      f"{range_total:.4f}, {range_momentum:.4f}")
print(f"scattering length, Born and full: {length_born:.4f}, {length:.4f} nm")
print(f"full / Born low-energy cross section: {(length/length_born)**2:.3f}")
print(f"acoustic-phonon / contact rate: {acoustic_ratio:.3f}")
print(f"polar-optical absorption / contact rate: {polar_ratio:.3f}")
print(f"same at {T_hot:.0f} K: {polar_ratio_hot:.3f}")
print(f"ionized-acceptor (1e17 cm^-3) / contact momentum rate: "
      f"{ionized_ratio:.3f}")
print(f"hole density / heavy band effective density: {p_hole/Nv:.5f}")
print(f"level broadening hbar*rate: {hbar_eVs*rate_total*1e3:.2f} meV")
print(f"mean free path: {free_path:.2f} nm")
print(f"field giving kT per free path: {field:.4f} MV/cm")
print("ALL CHECKS PASSED")
```

Output:

```
gamma1, gamma2, gamma3: 2.8, 0.5, 0.9
spherical gamma: 0.740
heavy, light mass: 0.7576, 0.2336 m0
overlap at 0 deg, to heavy, to light: 1.0000, 0.0000
overlap at 60 deg, to heavy, to light: 0.4375, 0.5625
overlap at 90 deg, to heavy, to light: 0.2500, 0.7500
overlap at 180 deg, to heavy, to light: 1.0000, 0.0000
angular mean of overlap, total: 0.500000
angular mean of overlap, momentum: 0.500000
box sum / scalar, total: 0.4991
box sum / scalar, momentum: 0.4991
box sum to light / light density of states: 0.4991
random-position structure sum / number: 0.990
temperature, kT: 300 K, 25.85 meV
scatterer density: 1.0e+21 cm^-3
contact strength V0: 0.050 eV nm^3
hole energy 3kT/2: 38.78 meV
heavy wave number: 0.8781 nm^-1
heavy, light DOS per spin: 0.4423, 0.0758 eV^-1 nm^-3
rate with unit overlap: 1.0555e+13 s^-1
total intraband rate: 5.2773e+12 s^-1
momentum-relaxation rate: 5.2773e+12 s^-1
relaxation time at kT: 232.08 fs
mobility, unit overlap: 202.7 cm^2/Vs
mobility, true overlap: 405.3 cm^2/Vs
mobility, true overlap, 450 K: 330.9 cm^2/Vs
NEGLECTED EFFECTS (ratios without unit)
four-band heavy-to-light / intraband rate: 0.1713
spin-orbit splitting: 10.0 meV
six-band, to 2nd doublet / intraband: 0.3410
six-band, to 3rd doublet / intraband: 0.0509
heavy mass along [100], [111], wide splitting: 0.556, 1.000 m0
warped, wide splitting: mean overlap 0.5000
warped, wide splitting: DOS / spherical 1.0898
warped, 10 meV splitting: mean overlap 0.3475
warped, 10 meV splitting: DOS / spherical 1.7086
range 0.3 nm: total, momentum factor: 0.4864, 0.4800
scattering length, Born and full: 0.0791, 0.0601 nm
full / Born low-energy cross section: 0.578
acoustic-phonon / contact rate: 0.108
polar-optical absorption / contact rate: 0.171
same at 450 K: 0.694
ionized-acceptor (1e17 cm^-3) / contact momentum rate: 0.212
hole density / heavy band effective density: 0.00604
level broadening hbar*rate: 3.47 meV
mean free path: 25.43 nm
field giving kT per free path: 0.0102 MV/cm
ALL CHECKS PASSED
```
